**Pole merger in the charge correlations of equal-sized hard ions**

In the mean-spherical approximation, the two leading charge-correlation poles merge at κσ = 1.22874, where σ is the ion diameter and 1/κ is the Debye length. The program solves the closure numerically with free core coefficients and asserts that the resulting crossover agrees with the closed condition; both print as 1.228740. It also asserts the analytic core function, the factorized dispersion relation and, by contour counts at selected κσ, the order of the poles. Fourier inversion tests the empty core, the contact value, the pole amplitudes, and the change from single-signed to oscillating correlations in two cases. A further assertion tests the square-root onset of oscillation just above the merger. For a model 1:1 electrolyte with σ = 0.40 nm, relative permittivity 78 and temperature 298 K, the output gives a crossover at 0.867 mol/L. The printed estimates for permittivity loss, ion size, zinc, warming and contact nonlinearity use rough inputs and are not predictions for a real bath.

## Numerical check

```python
"""
Result under test: in the mean-spherical approximation (MSA) for equal-sized
charged hard spheres, the two leading poles of the charge correlation merge at
    kappa*sigma = 2 sin(t) (1 + sin(t)),
    1 + sin(t) + cos(t) + log(1 - cos(t)) = 0,   0 < t < pi/2   (about 1.23).
Symbols: sigma = ion diameter (unit of length in the tests), kappa = inverse
Debye length, x = kappa*sigma, g = Gamma*sigma with x = 2 g (1 + g),
h and c = charge parts of total and direct correlation functions, rho = total
ion density, y = sigma * decay rate (complex when the decay oscillates).
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar, newton, root

PI = np.pi

# ---------- quadrature grids: core radius r in (0,1), wave number k in (0,400)
u, w = np.polynomial.legendre.leggauss(300)
r_core, w_core = (u + 1) / 2, w / 2
u, w = np.polynomial.legendre.leggauss(12)
k = (np.arange(400)[:, None] + (u + 1) / 2).ravel()
wk = np.tile(w / 2, 400)
powers = np.arange(4)
core_basis = r_core[:, None] ** powers
core_ft = (4 * PI / k[:, None]) * (
    np.sin(np.outer(k, r_core)) @ (core_basis * (r_core * w_core)[:, None]))
overlap = 4 * PI / (powers[:, None] + powers[None, :] + 3)


def indirect_ft(x, a):
    """Transform of rho*(h-c), for rho*c = sum a_n r^n inside the core."""
    c_hat = core_ft @ a - x**2 * np.cos(k) / k**2
    return c_hat**2 / (1 - c_hat)


def solve_msa_numerically(x):
    """Find free core coefficients from the condition h = 0 in the core."""
    def core_moments(a):
        gam = indirect_ft(x, a)
        return core_ft.T @ (wk * k**2 * gam) / (2 * PI**2) + overlap @ a
    start = np.array([-x**2 / (4 * PI), 0, 0, 0])
    sol = root(core_moments, start, tol=1e-11)
    assert np.max(np.abs(sol.fun)) < 1e-8
    return sol.x


def gamma_of(x):
    return (np.sqrt(1 + 2 * x) - 1) / 2


def analytic_core(x):
    b = gamma_of(x) / (1 + gamma_of(x))
    return x**2 / (4 * PI) * np.array([-2 * b, b**2, 0, 0])


def dispersion(s, x, a):
    """s^2 (1 - rho*c_hat) at imaginary wave number, from c(r) itself."""
    s = np.atleast_1d(s)
    c_r = core_basis @ a
    core = np.sinh(np.outer(s, r_core)) @ (r_core * w_core * c_r)
    return s**2 - x**2 * np.cosh(s) - 4 * PI * s * core


def rho_h(r, x, a):
    """rho*h(r) by Fourier inversion, sigma = 1."""
    integral = np.sum(wk * k * np.sin(k * r) * indirect_ft(x, a))
    direct = np.sum(a * r**powers) if r < 1 else -x**2 / (4 * PI * r)
    return integral / (2 * PI**2 * r) + direct


# ---------- derived pole equation psi(y) = 0 and its derivatives
def phi(y):
    return (np.exp(y) - 1) / y


def dphi(y):
    return (np.exp(y) - phi(y)) / y


def psi(y, g):
    return 2 * g + 2 * g**2 * phi(y) - y


def dpsi(y, g):
    return 2 * g**2 * dphi(y) - 1


def real_poles(x):
    g = gamma_of(x)
    bottom = brentq(lambda y: dpsi(y, g), 1e-2, 40)
    return (brentq(psi, 1e-6, bottom, args=(g,), xtol=1e-13),
            brentq(psi, bottom, 40, args=(g,), xtol=1e-13))


# ---------- closed crossover condition
theta = brentq(lambda t: 1 + np.sin(t) + np.cos(t) + np.log(1 - np.cos(t)),
               1e-3, PI / 2, xtol=1e-14)
g_star = np.sin(theta)
x_star = 2 * g_star * (1 + g_star)
y_star = 1 + np.sin(theta) + np.cos(theta)
d2psi = 2 * g_star**2 * (np.exp(y_star) - 2 * dphi(y_star)) / y_star
dpsi_dg = 2 + 4 * g_star * phi(y_star)
root_slope = np.sqrt(2 * dpsi_dg / (d2psi * (2 + 4 * g_star)))


def oscillating_pole(x):
    """Follow the leading complex root from the crossover up to x."""
    path = np.linspace(x_star, x, 51)[1:]
    y = y_star + 1j * root_slope * np.sqrt(path[0] - x_star)
    for x_now in path:
        g = gamma_of(x_now)
        for _ in range(30):
            y = y - psi(y, g) / dpsi(y, g)
    return y


def count_poles(x, right):
    """Argument principle for 0 < Re y < right and |Im y| < 25."""
    t = np.linspace(0, 1, 1500, endpoint=False)
    corners = [-25j, right - 25j, right + 25j, 25j, -25j]
    s = np.concatenate([p + (q - p) * t for p, q in zip(corners, corners[1:])])
    f = dispersion(s, x, analytic_core(x))
    return int(round(np.sum(np.angle(np.roll(f, -1) / f)) / (2 * PI)))


# ---------- example parameters (round; rough chloride-bath regime)
diameter_nm, eps_r, temp = 0.40, 78.0, 298.0
bath_molar = 2.5
hartree = sc.physical_constants["Hartree energy"][0]
bohr_nm = sc.physical_constants["Bohr radius"][0] * 1e9
thermal_au = sc.k * temp / hartree
bjerrum_nm = bohr_nm / (eps_r * thermal_au)
bjerrum_si = sc.e**2 / (4 * PI * sc.epsilon_0 * eps_r * sc.k * temp) * 1e9
assert abs(bjerrum_nm / bjerrum_si - 1) < 1e-7
ions_per_molar = 2 * sc.N_A * 1e3 * 1e-27


def x_of_conc(c):
    return diameter_nm * np.sqrt(4 * PI * bjerrum_nm * ions_per_molar * c)


c_star = (x_star / diameter_nm)**2 / (4 * PI * bjerrum_nm * ions_per_molar)
debye_star = diameter_nm / x_star
x_bath = x_of_conc(bath_molar)
y_bath = oscillating_pole(x_bath)

# ---------- test: free numerical MSA solution against the analytic core
core_error = 0.0
for x in (0.6, 1.1, x_bath):
    core_error = max(core_error, np.max(np.abs(
        solve_msa_numerically(x) - analytic_core(x))))
assert core_error < 2e-4


# ---------- test: crossover found without the analytic solution
def dispersion_peak(x, a):
    res = minimize_scalar(lambda q: -dispersion(q, x, a)[0],
                          bounds=(1, 4), method="bounded",
                          options={"xatol": 1e-8})
    return -res.fun


x_numeric = brentq(lambda x: dispersion_peak(x, solve_msa_numerically(x)),
                   1.0, 1.5, xtol=1e-7)
assert abs(x_numeric - x_star) < 1e-4
# the example's concentration must separate real from complex poles
for factor, sign in ((0.95, 1), (1.05, -1)):
    x = x_of_conc(factor * c_star)
    assert sign * dispersion_peak(x, solve_msa_numerically(x)) > 0

# ---------- test: factorized dispersion function at complex arguments
for x in (0.7, 1.8):
    g = gamma_of(x)
    for s in (0.8 + 0.4j, 2.1 - 1.7j, 3.0 + 5.0j):
        def factor_d(z):
            return z**2 + 2 * g * z + 2 * g**2 * (1 - np.exp(-z))
        lhs = dispersion(s, x, analytic_core(x))[0]
        assert abs(lhs - factor_d(s) * factor_d(-s) / s**2) < 1e-9 * (1 + abs(lhs))

# ---------- test: which poles lead, by contour counts
x_low = 1.1
a1, a2 = real_poles(x_low)
assert count_poles(x_low, a1 - 0.1) == 0
assert count_poles(x_low, (a1 + a2) / 2) == 1
assert count_poles(x_low, a2 + 0.3) == 2
assert count_poles(x_star, y_star - 0.1) == 0
assert count_poles(x_star, y_star + 0.3) == 2
assert count_poles(x_bath, y_bath.real - 0.1) == 0
assert count_poles(x_bath, y_bath.real + 0.3) == 2
assert abs(dispersion(y_bath, x_bath, analytic_core(x_bath))[0]) < 1e-9
y_next = 5 + 8j
for _ in range(200):
    y_next = np.log((y_next**2 - 2 * g_star * y_next + 2 * g_star**2)
                    / (2 * g_star**2)) + 2j * PI
assert count_poles(x_star, y_next.real - 0.1) == 2
assert count_poles(x_star, y_next.real + 0.3) == 4

# ---------- test: square-root growth of the oscillation above crossover
delta = 1e-4
guess = y_star + 1j * root_slope * np.sqrt(delta)
core = analytic_core(x_star + delta)
y_near = newton(lambda s: dispersion(s, x_star + delta, core)[0],
                guess, x1=guess * (1 + 1e-4), tol=1e-11, maxiter=100)
assert abs(abs(y_near.imag) / (root_slope * np.sqrt(delta)) - 1) < 1e-2

# ---------- test: core exclusion, contact value, residues, oscillation
for x, poles in ((x_low, (a1, a2)), (x_bath, (y_bath, np.conj(y_bath)))):
    g, core = gamma_of(x), analytic_core(x)
    for r in (0.3, 0.7):
        assert abs(rho_h(r, x, core)) < 1e-5
    assert abs(rho_h(1.0, x, core) + g**2 / PI) < 1e-5
    r = 4.0
    terms = [g**2 / PI * np.exp(-y * (r - 1)) / dpsi(y, g) for y in poles]
    envelope = sum(abs(t) for t in terms)
    assert abs(r * rho_h(r, x, core) - sum(terms).real) < 5e-3 * envelope
r_scan = np.linspace(1.0, 5.0, 81)
h_low = np.array([rho_h(r, x_low, analytic_core(x_low)) for r in r_scan])
h_bath = np.array([rho_h(r, x_bath, analytic_core(x_bath)) for r in r_scan])
assert np.all(h_low < 0)
assert h_bath.min() < 0 < h_bath.max()
first_zero = brentq(lambda r: rho_h(r, x_bath, analytic_core(x_bath)),
                    r_scan[np.argmax(h_bath > 0) - 1],
                    r_scan[np.argmax(h_bath > 0)])

# ---------- sizes of neglected effects (rough inputs)
eps_loss = 10.0             # permittivity lost per mol/L of salt
zinc_molar = 0.5            # fully dissociated ZnCl2, for size only
warm_temp, warm_eps = 313.0, 73.0
c_star_eps = c_star / (1 + c_star * eps_loss / eps_r)
eps_bath = eps_r - eps_loss * bath_molar
x_bath_eps = x_bath * np.sqrt(eps_r / eps_bath)
x_bath_zinc = x_bath * np.sqrt((bath_molar + 3 * zinc_molar) / bath_molar)
c_star_warm = c_star * warm_eps * warm_temp / (eps_r * temp)
density_star = ions_per_molar * c_star
contact = g_star**2 / (PI * density_star * diameter_nm**3)
nonlinear = (np.exp(contact) - 1 - contact) / contact

# ---------- printed numbers
print(f"theta at crossover: {theta:.6f} rad")
print(f"Gamma*sigma at crossover: {g_star:.6f} (dimensionless)")
print(f"kappa*sigma at crossover, closed form: {x_star:.6f} (dimensionless)")
print(f"kappa*sigma at crossover, numerical MSA: {x_numeric:.6f} (dimensionless)")
print(f"largest core coefficient error: {core_error:.1e} (dimensionless)")
print(f"merged decay rate y: {y_star:.5f} (1/sigma)")
print(f"merged decay rate over kappa: {y_star / x_star:.4f} (dimensionless)")
print(f"next pole at crossover, Re y: {y_next.real:.3f} (1/sigma)")
print(f"next pole at crossover, Im y: {y_next.imag:.3f} (1/sigma)")
print(f"square-root coefficient of Im y: {root_slope:.4f} (1/sigma)")
for x in (0.1, 0.5, 1.0, 1.1, 1.2):
    p, q = real_poles(x)
    print(f"kappa*sigma {x:.1f}: y1 {p:.4f}, y2 {q:.4f} (1/sigma), "
          f"y1/kappa*sigma {p / x:.4f}")
print(f"ion diameter, input: {diameter_nm:.2f} nm")
print(f"relative permittivity, input: {eps_r:.0f} (dimensionless)")
print(f"temperature, input: {temp:.0f} K")
print(f"thermal energy: {sc.k * temp / sc.e:.5f} eV")
print(f"Bjerrum length: {bjerrum_nm:.4f} nm")
print(f"crossover concentration: {c_star:.3f} mol/L")
print(f"total ion density at crossover: {density_star:.4f} 1/nm^3")
print(f"Debye length at crossover: {debye_star:.4f} nm = {10 * debye_star:.3f} angstrom")
print(f"model decay length at crossover: {diameter_nm / y_star:.4f} nm")
print(f"bath concentration, input: {bath_molar:.1f} mol/L")
print(f"bath kappa*sigma: {x_bath:.4f} (dimensionless)")
print(f"bath Debye length: {diameter_nm / x_bath:.4f} nm")
print(f"bath leading pole: {y_bath.real:.4f} + {y_bath.imag:.4f} i (1/sigma)")
print(f"bath decay length: {diameter_nm / y_bath.real:.4f} nm")
print(f"bath oscillation wavelength: {2 * PI * diameter_nm / y_bath.imag:.4f} nm")
print(f"bath first sign change of h_D: {first_zero * diameter_nm:.4f} nm")
print(f"permittivity loss, rough input: {eps_loss:.0f} per mol/L")
print(f"crossover with permittivity loss: {c_star_eps:.3f} mol/L")
print(f"bath permittivity with loss: {eps_bath:.0f} (dimensionless)")
print(f"bath kappa*sigma with loss: {x_bath_eps:.3f} (dimensionless)")
print(f"crossover for diameter +10%: {c_star / 1.1**2:.3f} mol/L")
print(f"crossover for diameter -10%: {c_star / 0.9**2:.3f} mol/L")
print(f"zinc chloride, rough input: {zinc_molar:.1f} mol/L")
print(f"bath kappa*sigma with zinc: {x_bath_zinc:.3f} (dimensionless)")
print(f"warm bath, rough input: {warm_temp:.0f} K, permittivity {warm_eps:.0f}")
print(f"crossover in warm bath: {c_star_warm:.3f} mol/L")
print(f"contact |h_D| at crossover: {contact:.4f} (dimensionless)")
print(f"exponential excess over linear contact term: {100 * nonlinear:.1f} %")
print("PASS")
```

Output:

```
theta at crossover: 0.444177 rad
Gamma*sigma at crossover: 0.429715 (dimensionless)
kappa*sigma at crossover, closed form: 1.228740 (dimensionless)
kappa*sigma at crossover, numerical MSA: 1.228740 (dimensionless)
largest core coefficient error: 3.0e-09 (dimensionless)
merged decay rate y: 2.33268 (1/sigma)
merged decay rate over kappa: 1.8984 (dimensionless)
next pole at crossover, Re y: 5.554 (1/sigma)
next pole at crossover, Im y: 8.319 (1/sigma)
square-root coefficient of Im y: 2.4804 (1/sigma)
kappa*sigma 0.1: y1 0.1002, y2 9.9840 (1/sigma), y1/kappa*sigma 1.0024
kappa*sigma 0.5: y1 0.5272, y2 5.9548 (1/sigma), y1/kappa*sigma 1.0543
kappa*sigma 1.0: y1 1.2735, y2 3.7898 (1/sigma), y1/kappa*sigma 1.2735
kappa*sigma 1.1: y1 1.5202, y2 3.3575 (1/sigma), y1/kappa*sigma 1.3820
kappa*sigma 1.2: y1 1.9319, y2 2.7786 (1/sigma), y1/kappa*sigma 1.6099
ion diameter, input: 0.40 nm
relative permittivity, input: 78 (dimensionless)
temperature, input: 298 K
thermal energy: 0.02568 eV
Bjerrum length: 0.7189 nm
crossover concentration: 0.867 mol/L
total ion density at crossover: 1.0445 1/nm^3
Debye length at crossover: 0.3255 nm = 3.255 angstrom
model decay length at crossover: 0.1715 nm
bath concentration, input: 2.5 mol/L
bath kappa*sigma: 2.0862 (dimensionless)
bath Debye length: 0.1917 nm
bath leading pole: 1.8502 + 1.9653 i (1/sigma)
bath decay length: 0.2162 nm
bath oscillation wavelength: 1.2788 nm
bath first sign change of h_D: 0.9230 nm
permittivity loss, rough input: 10 per mol/L
crossover with permittivity loss: 0.780 mol/L
bath permittivity with loss: 53 (dimensionless)
bath kappa*sigma with loss: 2.531 (dimensionless)
crossover for diameter +10%: 0.717 mol/L
crossover for diameter -10%: 1.071 mol/L
zinc chloride, rough input: 0.5 mol/L
bath kappa*sigma with zinc: 2.639 (dimensionless)
warm bath, rough input: 313 K, permittivity 73
crossover in warm bath: 0.853 mol/L
contact |h_D| at crossover: 0.8792 (dimensionless)
exponential excess over linear contact term: 60.3 %
PASS
```
